**Local-moment entropy and a metal-to-insulator transition on heating**

The program tests $T_c=2\Delta/[s+\sqrt{s^2-2\gamma\Delta}]$, where $\Delta$ is the energy of the spin-disordered insulator above the metal, $\gamma$ is the Fermi-liquid entropy coefficient and $s=k_B\ln g$ is the entropy of a moment with $g$ states. It asserts that the formula and the latent heat agree with free energies computed from band quadrature and explicit atomic levels, and that a singlet insulator gives no crossing over the temperatures scanned. It also compares the one-band Gutzwiller results with numerical minimization, and the exchange formulas with a two-site Hubbard model, a spin-1 ring and a mean-field response. For the illustrative parameters chosen, the output gives $T_c=335$ K and a latent heat of 14.3 meV per vanadium. Exchange, phonon softening and charge excitations together lower this estimate to 292 K. These numbers don't describe real V2O3: its metallic phase has $\gamma$ of about 30–55 mJ/(mol K²), and at the chosen $\Delta$ the two-term balance has no crossing above 18.8 mJ/(mol K²). In the unfrustrated one-band model, the mean-field magnetic ordering temperature exceeds $T_c$ at all three couplings computed. The one-band values of $\Delta$, $T_c$ and the smallest $u$ are rough, because the model holds the band narrowing $q$ at its zero-temperature value and leaves out the energy the insulator gains from virtual hops.

## Check in Python

```python
"""Metal-to-insulator transition on heating, driven by local-moment entropy.
Result under test, per magnetic site:
  Tc = 2*Delta / (s + sqrt(s**2 - 2*gamma*Delta)),  s = kB*ln(g)
Delta: energy of the spin-disordered insulator above the metal ground state
gamma: Fermi-liquid coefficient (metal entropy = gamma*T)
g: number of free-moment states per site (2S+1)
Latent heat = Tc*sqrt(s**2 - 2*gamma*Delta).
Energies are in eV and temperatures in K unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
per_mole = const.N_A * const.e          # J/mol for 1 eV per site
nodes, weights = np.polynomial.legendre.leggauss(500)


def transition_temperature(delta, gamma, g):
    s = kB * np.log(g)
    return 2 * delta / (s + np.sqrt(s**2 - 2 * gamma * delta))


def band_thermal_free_energy(T, half_width, dos):
    """F(T)-F(0) of a symmetric half-filled band, by quadrature."""
    total = 0.0
    for low, high in ((-half_width, 0.0), (0.0, half_width)):
        e = 0.5 * (high - low) * nodes + 0.5 * (high + low)
        w = 0.5 * (high - low) * weights
        grand = -kB * T * np.logaddexp(0.0, -e / (kB * T))
        ground = np.where(e < 0, e, 0.0)
        total += np.sum(w * dos(e) * (grand - ground))
    return total


def level_free_energy(T, levels):
    """Free energy of discrete levels, measured from the lowest one."""
    x = (levels - levels.min()) / (kB * T)
    return -kB * T * np.log(np.sum(np.exp(-x)))


def spin_matrices(S):
    m = np.arange(S, -S - 1, -1)
    up = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(m)


# ---------- worked example: illustrative parameters, per vanadium site ----------
spin = 1.0
g = 3
gamma_molar = 15e-3                     # J/(mol K^2)
gamma = gamma_molar / per_mole          # eV/K^2
delta = 23e-3
hund = 0.7
s_spin = kB * np.log(g)
Tc = transition_temperature(delta, gamma, g)
root = np.sqrt(s_spin**2 - 2 * gamma * delta)
latent = Tc * root
T_equal = s_spin / gamma
T_upper = (s_spin + root) / gamma
gamma_max = s_spin**2 / (2 * delta)

# Two half-filled orbitals, two spins: four quasiparticle bands, each with
# a constant density of states.
dos_total = 3 * gamma / (np.pi**2 * kB**2)
half_flat = 2 / dos_total


def flat(e):
    return dos_total * np.ones_like(e)


# Two electrons on one atom, coupled by Hund's exchange.
half_ops = spin_matrices(0.5)
dot = sum(np.kron(a, a) for a in half_ops)
triplet_levels = np.linalg.eigvalsh(-2 * hund * dot)
singlet_levels = np.linalg.eigvalsh(+2 * hund * dot)


def difference(T, extra_energy=0.0, levels=triplet_levels):
    """F_insulator - F_metal from quadrature and explicit levels."""
    return (delta + extra_energy + level_free_energy(T, levels)
            - band_thermal_free_energy(T, half_flat, flat))


Tc_numeric = brentq(difference, 20, T_equal)
assert abs(Tc_numeric / Tc - 1) < 3e-4
assert difference(Tc - 20) > 0 > difference(Tc + 20)
entropy_jump = -(difference(Tc + 0.5) - difference(Tc - 0.5))
assert abs(Tc * entropy_jump / latent - 1) < 3e-3
# Control: an insulator whose atoms are singlets never wins on heating.
assert min(difference(T, levels=singlet_levels)
           for T in np.linspace(20, 900, 60)) > 0
# Existence limit on gamma, tested by the minimum of the free-energy gap.
for factor, crosses in ((0.97, True), (1.03, False)):
    n_try = 3 * factor * gamma_max / (np.pi**2 * kB**2)
    gap = [delta + level_free_energy(T, triplet_levels)
           - band_thermal_free_energy(T, 2 / n_try,
                                      lambda e: n_try * np.ones_like(e))
           for T in np.linspace(100, 900, 401)]
    assert (min(gap) < 0) == crosses

# Pressure adds p*dV to the energy difference.
site_volume = 25e-30                    # m^3
expansion = 0.01
dV = expansion * site_volume
slope = dV / (root * const.e) * 1e9     # K/GPa
p_test = 0.01e9
T_pressed = brentq(lambda T: difference(T, p_test * dV / const.e),
                   20, T_equal)
assert abs((T_pressed - Tc_numeric) / (0.01 * slope) - 1) < 0.01

cell_sites = 50e-9 * 50e-9 * 20e-9 / site_volume
cell_latent_fJ = cell_sites * latent * const.e * 1e15
modes = 7.5                             # 2.5 atoms per vanadium
T_start = 300.0
warming_fJ = cell_sites * modes * const.k * (Tc - T_start) * 1e15

# ---------- effects left out of the two-term balance ----------
J, z = 4e-3, 4
phonon, gruneisen = 45e-3, 1.5
charge_gap = 0.30
charge_weight = (2 + 4) / 3             # d1 doublet, d3 quartet, over triplet


def exchange_term(T, J, z, S):
    return -z * J**2 * (S * (S + 1))**2 / (12 * kB * T)


def phonon_term(T):
    x = phonon / (kB * T)
    return -modes * gruneisen * expansion * phonon / np.expm1(x)


def charge_term(T):
    boltz = np.exp(-charge_gap / (2 * kB * T))
    return -kB * T * np.log(1 + charge_weight * boltz)


def shifted_transition(*terms):
    def balance(T):
        return (delta - s_spin * T + gamma * T**2 / 2
                + sum(term(T) for term in terms))
    return brentq(balance, 150, T_equal)


def exchange_here(T):
    return exchange_term(T, J, z, spin)


T_exchange = shifted_transition(exchange_here)
T_phonon = shifted_transition(phonon_term)
T_charge = shifted_transition(charge_term)
T_all = shifted_transition(exchange_here, phonon_term, charge_term)
T_orbital = transition_temperature(delta, gamma, 2 * g)
T_gamma_low = transition_temperature(delta, 0.8 * gamma, g)
T_gamma_high = transition_temperature(delta, 1.2 * gamma, g)

# Curved (semicircular) quasiparticle band with the same gamma.
half_semi = 8 / (np.pi * dos_total)


def semicircle(e):
    return dos_total * np.sqrt(1 - (e / half_semi)**2)


T_semi = brentq(lambda T: delta - s_spin * T
                - band_thermal_free_energy(T, half_semi, semicircle),
                20, T_equal)

# Exchange free energy against exact levels of a four-site spin-1 ring.
ops = spin_matrices(1.0)


def on_site(op, site):
    out = np.eye(1)
    for k in range(4):
        out = np.kron(out, op if k == site else np.eye(3))
    return out


ring = sum(on_site(a, i) @ on_site(a, (i + 1) % 4)
           for a in ops for i in range(4))
T_hot = 100 * J / kB
ring_levels = J * np.linalg.eigvalsh(ring)
x_ring = ring_levels / (kB * T_hot)
exact_shift = -kB * T_hot * np.log(np.mean(np.exp(-x_ring))) / 4
assert abs(exact_shift / exchange_term(T_hot, J, 2, 1.0) - 1) < 0.03

# Mean-field ordering temperature against the response of explicit levels.
T_order = z * J * spin * (spin + 1) / (3 * kB)
for S_test in (0.5, 1.0):
    m = np.arange(-S_test, S_test + 1)
    T_mf = z * J * S_test * (S_test + 1) / (3 * kB)
    h = 1e-3 * kB * T_mf
    boltz = np.exp(m * h / (kB * T_mf))
    response = np.sum(m * boltz) / np.sum(boltz) / h
    assert abs(z * J * response - 1) < 1e-4
order_energy = z * J * spin**2 / 2
assert order_energy < delta and T_order < Tc

# Phonon term against the full change of oscillator free energy.
soft = phonon * (1 - gruneisen * expansion)
full = modes * kB * Tc * (np.log(-np.expm1(-soft / (kB * Tc)))
                          - np.log(-np.expm1(-phonon / (kB * Tc))))
assert abs(full / phonon_term(Tc) - 1) < 0.03

# ---------- one-band Gutzwiller model: why Delta can be small ----------
W = 1.0
annihilate = np.zeros((4, 4))           # empty, up, down, double
annihilate[0, 1] = annihilate[2, 3] = 1.0


def hopping_factor(d):
    """Band narrowing from the projected local operator; d = double occupancy."""
    single = 0.5 - d
    P = np.diag(2 * np.sqrt([d, single, single, d]))
    c = annihilate
    amplitude = np.trace(P @ c.T @ P @ c) / np.trace(c.T @ c)
    return amplitude**2


def gutzwiller_numeric(u):
    e_grid = 0.25 * W * (nodes - 1)     # occupied half, constant density of states
    band_energy = 2 * np.sum(0.25 * W * weights * e_grid / W)
    best = minimize_scalar(
        lambda d: hopping_factor(d) * band_energy + u * 2 * W * d,
        bounds=(0, 0.25), method="bounded", options={"xatol": 1e-11})
    return -best.fun, hopping_factor(best.x)


def gutzwiller_gap(T, u_delta, q):
    def narrow(e):
        return 2 / (q * W) * np.ones_like(e)
    return (u_delta - kB * T * np.log(2)
            - band_thermal_free_energy(T, q * W / 2, narrow))


rows = []
for u in (0.80, 0.90, 0.95):
    d_formula = W / 4 * (1 - u)**2
    q_formula = 1 - u**2
    gamma_u = 2 * np.pi**2 * kB**2 / (3 * q_formula * W)
    T_formula = transition_temperature(d_formula, gamma_u, 2)
    d_num, q_num = gutzwiller_numeric(u)
    assert abs(d_num / d_formula - 1) < 1e-6
    assert abs(q_num / q_formula - 1) < 1e-4
    T_num = brentq(gutzwiller_gap, 0.2 * T_formula,
                   kB * np.log(2) / gamma_u, args=(d_num, q_num))
    assert abs(T_num / T_formula - 1) < 1e-3
    T_neel = W**2 / (12 * 2 * W * u * kB)
    assert T_neel > T_formula
    rows.append((u, d_formula, q_formula, T_formula,
                 kB * T_formula / (q_formula * W), T_neel))
ratio_limit = 3 * np.log(2)**2 / np.pi**2
u_min = (1 - ratio_limit) / (1 + ratio_limit)
for u, crosses in ((u_min - 0.015, False), (u_min + 0.015, True)):
    d_num, q_num = gutzwiller_numeric(u)
    lowest = min(gutzwiller_gap(T, d_num, q_num)
                 for T in np.linspace(100, 1500, 300))
    assert (lowest < 0) == crosses

# Superexchange J = 4 t^2/U against a two-site Hubbard model.
t, U = 0.02, 1.0
hubbard = np.array([[0, 0, -t, -t], [0, 0, t, t],
                    [-t, t, U, 0], [-t, t, 0, U]])
pair = np.linalg.eigvalsh(hubbard)      # triplet sits at zero energy
assert abs(pair[1]) < 1e-12
assert abs(-pair[0] / (4 * t**2 / U) - 1) < 0.01
# Sum of squared hoppings equals the band's second moment (square lattice).
k = 2 * np.pi * np.arange(40) / 40
square = -2 * t * (np.cos(k)[:, None] + np.cos(k)[None, :])
assert abs(np.mean(square**2) / (4 * t**2) - 1) < 1e-10
e_flat = 0.5 * W * nodes
assert abs(np.sum(0.5 * weights * e_flat**2) / (W**2 / 12) - 1) < 1e-10

# ---------- printed numbers ----------
print(f"Input: spin S = {spin:.0f}, states per site g = {g}")
print(f"Input: gamma = {gamma_molar*1e3:.1f} mJ/(mol K^2)")
print(f"Input: Delta = {delta*1e3:.1f} meV = {delta*per_mole:.1f} J/mol")
print(f"Input: Hund coupling = {hund:.2f} eV")
print(f"Free-spin entropy = {s_spin*per_mole:.3f} J/(mol K)")
print(f"Square-root term = {root*per_mole:.3f} J/(mol K)")
print(f"Estimate without metal entropy = {delta/s_spin:.1f} K")
print(f"Tc, formula = {Tc:.1f} K = {Tc-const.zero_Celsius:.1f} C")
print(f"Tc, quadrature and levels = {Tc_numeric:.1f} K")
print(f"Metal entropy at Tc = {gamma*Tc*per_mole:.3f} J/(mol K)")
print(f"Spin term kB*Tc*ln(g) = {s_spin*Tc*1e3:.2f} meV")
print(f"Metal term gamma*Tc^2/2 = {gamma*Tc**2/2*1e3:.2f} meV")
print(f"Latent heat = {latent*1e3:.2f} meV = {latent*per_mole:.0f} J/mol")
print(f"Equal-entropy temperature = {T_equal:.0f} K")
print(f"Upper root, not trusted = {T_upper:.0f} K")
print(f"Largest gamma with a crossing = {gamma_max*per_mole*1e3:.2f} mJ/(mol K^2)")
print(f"Sensitivity dTc/dDelta = {1e-3/root:.1f} K/meV")
print(f"Input: site volume {site_volume*1e30:.0f} A^3, expansion {expansion*100:.0f} %")
print(f"Pressure slope = {slope:.1f} K/GPa")
print(f"Vanadium sites in 50x50x20 nm^3 cell = {cell_sites:.2e}")
print(f"Cell latent heat = {cell_latent_fJ:.2f} fJ")
print(f"Cell warming from {T_start:.0f} K, classical bound = {warming_fJ:.2f} fJ")
print(f"Quasiparticle bandwidth, constant density of states = {2*half_flat:.3f} eV")
print(f"Input: exchange J = {J*1e3:.1f} meV, neighbours z = {z}")
print(f"Mean-field ordering temperature = {T_order:.0f} K")
print(f"Classical ordering energy = {order_energy*1e3:.1f} meV")
print(f"Exchange free energy at Tc = {exchange_here(Tc)*1e3:.2f} meV")
print(f"Tc with exchange = {T_exchange:.1f} K")
print(f"Input: phonon {phonon*1e3:.0f} meV, Grueneisen {gruneisen:.1f}, modes {modes:.1f}")
print(f"Phonon free energy at Tc = {phonon_term(Tc)*1e3:.2f} meV")
print(f"Tc with phonon softening = {T_phonon:.1f} K")
print(f"Input: charge gap = {charge_gap:.2f} eV, weight = {charge_weight:.1f}")
print(f"Charge free energy at Tc = {charge_term(Tc)*1e3:.2f} meV")
print(f"Tc with charge excitations = {T_charge:.1f} K")
print(f"Tc with these three together = {T_all:.1f} K")
print(f"Tc with curved band = {T_semi:.1f} K")
print(f"Tc with a free orbital doublet = {T_orbital:.1f} K")
print(f"Tc with gamma 20 % lower = {T_gamma_low:.1f} K")
print(f"Tc with gamma 20 % higher = {T_gamma_high:.1f} K")
print(f"One-band model: W = {W:.1f} eV, Uc = {2*W:.1f} eV")
print(f"Limit of (1-u)/(1+u) = {ratio_limit:.4f}, smallest u = {u_min:.4f}")
for u, d_u, q_u, T_u, coherence, T_neel in rows:
    print(f"u={u:.2f}: Delta={d_u*1e3:.3f} meV, q={q_u:.4f}, Tc={T_u:.1f} K")
    print(f"  kB*Tc/(q*W)={coherence:.4f}, mean-field order={T_neel:.0f} K")
print("all tests passed")
```

Running it gives:

```
Input: spin S = 1, states per site g = 3
Input: gamma = 15.0 mJ/(mol K^2)
Input: Delta = 23.0 meV = 2219.2 J/mol
Input: Hund coupling = 0.70 eV
Free-spin entropy = 9.134 J/(mol K)
Square-root term = 4.106 J/(mol K)
Estimate without metal entropy = 242.9 K
Tc, formula = 335.2 K = 62.1 C
Tc, quadrature and levels = 335.2 K
Metal entropy at Tc = 5.028 J/(mol K)
Spin term kB*Tc*ln(g) = 31.73 meV
Metal term gamma*Tc^2/2 = 8.73 meV
Latent heat = 14.27 meV = 1376 J/mol
Equal-entropy temperature = 609 K
Upper root, not trusted = 883 K
Largest gamma with a crossing = 18.80 mJ/(mol K^2)
Sensitivity dTc/dDelta = 23.5 K/meV
Input: site volume 25 A^3, expansion 1 %
Pressure slope = 36.7 K/GPa
Vanadium sites in 50x50x20 nm^3 cell = 2.00e+06
Cell latent heat = 4.57 fJ
Cell warming from 300 K, classical bound = 7.29 fJ
Quasiparticle bandwidth, constant density of states = 0.629 eV
Input: exchange J = 4.0 meV, neighbours z = 4
Mean-field ordering temperature = 124 K
Classical ordering energy = 8.0 meV
Exchange free energy at Tc = -0.74 meV
Tc with exchange = 317.5 K
Input: phonon 45 meV, Grueneisen 1.5, modes 7.5
Phonon free energy at Tc = -1.35 meV
Tc with phonon softening = 309.4 K
Input: charge gap = 0.30 eV, weight = 2.0
Charge free energy at Tc = -0.32 meV
Tc with charge excitations = 328.6 K
Tc with these three together = 291.8 K
Tc with curved band = 334.0 K
Tc with a free orbital doublet = 162.2 K
Tc with gamma 20 % lower = 303.4 K
Tc with gamma 20 % higher = 402.8 K
One-band model: W = 1.0 eV, Uc = 2.0 eV
Limit of (1-u)/(1+u) = 0.1460, smallest u = 0.7451
u=0.80: Delta=10.000 meV, q=0.3600, Tc=224.9 K
  kB*Tc/(q*W)=0.0538, mean-field order=604 K
u=0.90: Delta=2.500 meV, q=0.1900, Tc=46.5 K
  kB*Tc/(q*W)=0.0211, mean-field order=537 K
u=0.95: Delta=0.625 meV, q=0.0975, Tc=11.0 K
  kB*Tc/(q*W)=0.0097, mean-field order=509 K
all tests passed
```
